# Debye–Waller factor from the Bloch identity

**Statement.** Let a crystal be harmonic and in thermal equilibrium at temperature $T$, let $\mathbf u$ be the displacement of an atom from its mean site, and let $\mathbf Q$ be the scattering vector. Then

$$\langle e^{i\mathbf Q\cdot\mathbf u}\rangle=e^{-W},\qquad W=\tfrac12\langle(\mathbf Q\cdot\mathbf u)^2\rangle .$$

Each atom enters the Bragg amplitude with the factor $e^{-W}$. If all atoms share one $W$, the Bragg intensity is multiplied by $e^{-2W}$ and the peaks stay sharp. For an isotropic site

$$W=B\,\frac{\sin^2\theta}{\lambda^2},\qquad B=8\pi^2\langle u_x^2\rangle .$$

If two sublattices have different $B$, the factors act on the amplitudes before these are added or subtracted. Even and odd reflections of rock salt are then changed by different factors.

**Conventions.** The Bragg angle is $\theta$, the wavelength $\lambda$, and $|\mathbf Q|=4\pi\sin\theta/\lambda$. Angle brackets are thermal averages. Scattering is single, the atomic amplitudes $f$ are real, and intensities are summed over energy transfer at fixed $\mathbf Q$. The crystal fills a periodic box with its centre of mass fixed, so every remaining mode has a positive frequency.

## Problem 1. One oscillator in a number state

An oscillator has mass $m$, angular frequency $\omega$ and coordinate $x=\sigma_0(a+a^\dagger)$, with $\sigma_0^2=\hbar/(2m\omega)$ and $[a,a^\dagger]=1$. Show that for real $k$ and $y=k^2\sigma_0^2$

$$\langle n|e^{ikx}|n\rangle=e^{-y/2}\sum_{r=0}^{n}\binom nr\frac{(-y)^r}{r!}.$$

**Solution.** Put $\kappa=k\sigma_0$, $A=i\kappa a^\dagger$ and $D=i\kappa a$. Their commutator is a number:

$$[A,D]=-\kappa^2[a^\dagger,a]=\kappa^2 .$$

It commutes with $A$ and $D$, so $e^{A+D}=e^Ae^De^{-[A,D]/2}$, which gives

$$e^{ikx}=e^{-y/2}\,e^{i\kappa a^\dagger}e^{i\kappa a}.$$

The right-hand exponential lowers the state:

$$e^{i\kappa a}|n\rangle=\sum_{r=0}^n\frac{(i\kappa)^r}{r!}\sqrt{\frac{n!}{(n-r)!}}\;|n-r\rangle .$$

The left-hand one acts on $\langle n|$ and gives the same coefficients. Since the number states are orthonormal, equal $r$ combine, and

$$\langle n|e^{i\kappa a^\dagger}e^{i\kappa a}|n\rangle=\sum_{r=0}^n\frac{(-\kappa^2)^r}{(r!)^2}\frac{n!}{(n-r)!}.$$

This is the stated sum, because $n!/[r!(n-r)!]=\binom nr$.

## Problem 2. The Bloch identity for one oscillator

Show that in thermal equilibrium, at any $T$,

$$\langle e^{ikx}\rangle=e^{-k^2\langle x^2\rangle/2},\qquad \langle x^2\rangle=\frac{\hbar}{2m\omega}\coth\frac{\hbar\omega}{2k_BT}.$$

**Solution.** For $T>0$ let $z=e^{-\hbar\omega/k_BT}$, so that $0<z<1$. State $n$ has the probability $(1-z)z^n$.

*Mean square.* In state $n$, $\langle n|x^2|n\rangle=\sigma_0^2(2n+1)$. Averaging with $\langle n\rangle=z/(1-z)$ gives

$$\langle x^2\rangle=\sigma_0^2\,\frac{1+z}{1-z}=\sigma_0^2\coth\frac{\hbar\omega}{2k_BT}.$$

*Exponential.* Insert the result of Problem 1 and sum over $n$ first, using

$$\sum_{n\ge r}\binom nr z^n=\frac{z^r}{(1-z)^{r+1}} .$$

The double sum converges absolutely, so the order may be exchanged:

$$\langle e^{ikx}\rangle=e^{-y/2}\sum_{r=0}^\infty\frac{1}{r!}\left(\frac{-yz}{1-z}\right)^r
=\exp\!\left[-y\left(\frac12+\frac{z}{1-z}\right)\right].$$

The bracket equals $\frac12(1+z)/(1-z)$, so the exponent is $-k^2\langle x^2\rangle/2$.

At $T=0$ only $n=0$ is occupied. Then $\langle e^{ikx}\rangle=e^{-y/2}$ and $\langle x^2\rangle=\sigma_0^2$, which again satisfy the identity. Zero-point motion therefore keeps $\langle e^{ikx}\rangle$ below 1 for $k\ne0$.

## Problem 3. From one oscillator to the crystal

Let $\phi_j=\mathbf Q\cdot\mathbf u_j$ for atom $j$, $W_j=\frac12\langle\phi_j^2\rangle$ and $C_{jl}=\langle\phi_j\phi_l\rangle$. Show that

$$\langle e^{i\phi_j}\rangle=e^{-W_j},\qquad
\langle e^{i(\phi_j-\phi_l)}\rangle=e^{-W_j-W_l+C_{jl}} .$$

**Solution.** In a harmonic crystal the displacements are linear in real normal coordinates $x_s$. Hence any real linear combination $\phi$ of displacements has the form $\phi=\sum_sk_sx_s$ with real $k_s$.

The coordinates commute, and the Hamiltonian is a sum of independent oscillators, so the thermal average factorises. Problem 2 then gives

$$\langle e^{i\phi}\rangle=\prod_s\langle e^{ik_sx_s}\rangle=\exp\!\Big[-\tfrac12\sum_sk_s^2\langle x_s^2\rangle\Big].$$

Because $\langle x_s\rangle=0$, cross terms vanish from $\langle\phi^2\rangle$, and the sum is $\langle\phi^2\rangle$. Thus $\langle e^{i\phi}\rangle=e^{-\langle\phi^2\rangle/2}$.

The choice $\phi=\phi_j$ gives the first claim. The choice $\phi=\phi_j-\phi_l$ gives the second, since

$$\tfrac12\langle(\phi_j-\phi_l)^2\rangle=W_j+W_l-C_{jl}.$$

## Problem 4. Sharp peaks and diffuse intensity

Atom $j$ has mean site $\mathbf R_j$ and amplitude $f_j$. Show that the intensity splits as $I=I_B+I_D$, with

$$I_B=\Big|\sum_jf_je^{-W_j}e^{i\mathbf Q\cdot\mathbf R_j}\Big|^2,$$

$$I_D=\sum_{j,l}f_jf_l\,e^{i\mathbf Q\cdot(\mathbf R_j-\mathbf R_l)}e^{-W_j-W_l}\left(e^{C_{jl}}-1\right).$$

Show that $I_B$ has peaks as sharp as those of the rigid crystal, and find where the lost intensity goes.

**Solution.** The intensity is $I=\langle|\sum_jf_je^{i\mathbf Q\cdot\mathbf R_j+i\phi_j}|^2\rangle$. Expand the square, apply the pair result of Problem 3, and write $e^{C_{jl}}=1+(e^{C_{jl}}-1)$. The two parts are $I_B$ and $I_D$.

*Sharpness.* By translation symmetry $W_j$ is the same in every cell. The sum over cells is therefore a common factor in $I_B$, identical to that of the rigid crystal. At the wavevectors allowed by the periodic box, its square is $N^2$ for $N$ cells at a reciprocal-lattice vector and zero elsewhere. Motion changes the peak heights and not the width.

*No hidden peak of order $N^2$ in $I_D$.* The Cauchy–Schwarz inequality gives $|C_{jl}|\le2\sqrt{W_jW_l}\le W_j+W_l$, so $e^{-W_j-W_l}|e^{C_{jl}}-1|\le1$. Take as a premise that $C_{jl}$ tends to zero when the separation and the box become large. The fraction of pairs closer than any fixed distance also tends to zero. Hence $I_D/N^2\to0$.

*Balance.* Let the $M$ atomic sites together form a Bravais lattice. Keep the displacement phases $\phi_j$ fixed, replace $\mathbf Q$ in the site phases by $\mathbf q$, and sum over the $M$ allowed $\mathbf q$ in one zone of the site lattice. Since $\sum_{\mathbf q}e^{i\mathbf q\cdot(\mathbf R_j-\mathbf R_l)}=M\delta_{jl}$ and $C_{jj}=2W_j$,

$$\sum_{\mathbf q}I_B=M\sum_jf_j^2e^{-2W_j},\qquad
\sum_{\mathbf q}I_D=M\sum_jf_j^2\left(1-e^{-2W_j}\right).$$

The total, $M\sum_jf_j^2$, does not depend on the motion. What the Bragg part loses in this balance, the diffuse part gains.

## Problem 5. The isotropic $B$ factor

For a site with $\langle u_\alpha u_\beta\rangle=\langle u_x^2\rangle\delta_{\alpha\beta}$, show that $W=B\sin^2\theta/\lambda^2$. Evaluate it for reflection $hkl$ of a cubic crystal with lattice constant $a$.

**Solution.** Isotropy gives $\langle(\mathbf Q\cdot\mathbf u)^2\rangle=Q^2\langle u_x^2\rangle$. Therefore

$$W=\frac12\left(\frac{4\pi\sin\theta}{\lambda}\right)^2\langle u_x^2\rangle
=8\pi^2\langle u_x^2\rangle\,\frac{\sin^2\theta}{\lambda^2}.$$

At a Bragg peak $|\mathbf Q|=2\pi\sqrt{h^2+k^2+l^2}/a$. With $s=\sin\theta/\lambda$,

$$s^2=\frac{h^2+k^2+l^2}{4a^2},\qquad W=B\,\frac{h^2+k^2+l^2}{4a^2}.$$

For a given reflection, $W$ does not depend on the wavelength.

## Problem 6. Even and odd reflections of rock salt

Label Na by 1 and Cl by 2. Let $E_i=e^{-B_is^2}$ and $\rho=f_1/f_2$, with $0<\rho<1$. Show that the amplitude per cubic cell is

$$F_\pm=4\left(f_1E_1\pm f_2E_2\right),$$

with the plus sign for $h,k,l$ all even and the minus sign for all odd. Show that the intensity relative to the rigid crystal is

$$r_\pm=\left(\frac{E_2\pm\rho E_1}{1\pm\rho}\right)^2 .$$

For $B_1>B_2$, compare $r_\pm$ with the single-site factors $E_i^2$.

**Solution.** Each ion sits at a site of cubic symmetry, so its mean-square displacement tensor is isotropic and Problem 5 applies. Na occupies a face-centred cubic lattice. Cl occupies the same lattice shifted by $(a/2)(1,1,1)$. The face-centring sum is

$$1+e^{i\pi(h+k)}+e^{i\pi(h+l)}+e^{i\pi(k+l)},$$

which equals 4 for unmixed indices and 0 for mixed ones. The shift multiplies the Cl term by $(-1)^{h+k+l}$: plus for all even, minus for all odd. This gives $F_\pm$. Dividing $|F_\pm|^2$ by its value at $E_1=E_2=1$ gives $r_\pm$.

*Even.* $\sqrt{r_+}$ is a weighted mean of $E_1$ and $E_2$ with positive weights. Hence $E_1^2<r_+<E_2^2$ for $s>0$.

*Odd.* Rearrangement gives

$$\frac{E_2-\rho E_1}{1-\rho}=E_2+\frac{\rho\,(E_2-E_1)}{1-\rho}>E_2 .$$

Hence $r_->E_2^2$: the odd reflection lies outside the range of the two single-site factors. Motion even strengthens it, $r_->1$, if $\rho(1-E_1)>1-E_2$. If $B_1=B_2$, both results reduce to $r_\pm=e^{-2W}$.

*Balance.* The Na and Cl sites together form a simple cubic lattice of spacing $a/2$. Its zone contains one even and one odd Bragg position. With the displacement phases held fixed as in Problem 4,

$$\tfrac12\left[(f_1E_1+f_2E_2)^2+(f_1E_1-f_2E_2)^2\right]=f_1^2E_1^2+f_2^2E_2^2 .$$

The interference terms cancel between the even and odd positions. The diffuse share of the total is

$$\eta=\frac{\rho^2(1-E_1^2)+(1-E_2^2)}{1+\rho^2}.$$

## Problem 7. NaCl with two $B$ values

Apply the result to the odd reflection 331 and the even reflection 420 of NaCl. The lattice constant is $a=$ 5.64 Å at 300 K (compiled value, Wikipedia). The model assumes $B_1=$ 1.8 Å² for Na, $B_2=$ 1.4 Å² for Cl, and an amplitude ratio $\rho=$ 0.6 at both reflections. Find the intensity factors and the single $B$ that each reflection would suggest.

**Solution.** The odd reflection keeps the fraction 0.778 of its rigid-crystal intensity, and the even one keeps 0.615. The steps follow from Problems 5 and 6.

| Quantity | 331 (odd) | 420 (even) |
|---|---:|---:|
| $s^2$ in Å⁻² | 0.149 | 0.157 |
| $W_1$ (Na) | 0.269 | 0.283 |
| $W_2$ (Cl) | 0.209 | 0.220 |
| $E_1^2=e^{-2W_1}$ | 0.584 | 0.568 |
| $E_2^2=e^{-2W_2}$ | 0.658 | 0.644 |
| $r_\pm$ | 0.778 | 0.615 |
| $B_{\rm eff}$ in Å² | 0.842 | 1.55 |
| Diffuse share $\eta$ | 0.361 | 0.376 |

For 331 the amplitude ratio to the rigid crystal is

$$\frac{E_2-\rho E_1}{1-\rho}=$$ 0.882,

and for 420 it is

$$\frac{E_2+\rho E_1}{1+\rho}=$$ 0.784.

Their squares are the factors $r_\pm$ in the table.

The single value that reproduces one reflection follows from $r_\pm=e^{-2B_{\rm eff}s^2}$:

$$B_{\rm eff}=-\frac{\ln r_\pm}{2s^2}.$$

For 420 it lies between the two assumed $B$ values. For 331 it lies below both, because the more strongly damped Na amplitude is subtracted from the Cl amplitude. Neither $B_{\rm eff}$ is the mean-square displacement of an ion multiplied by $8\pi^2$. The displacements come from the site values: the root-mean-square component $\sqrt{B_i/8\pi^2}$ is 0.151 Å for Na and 0.133 Å for Cl in this model.

The diffuse share $\eta$ is evaluated with the displacement phases fixed at the $s$ of each column. For 331 it exceeds the fractional loss $1-r_-=$ 0.222 of that peak. The balance holds for the sum over the zone, which contains an even and an odd position, and not for one reflection alone.